# Oxide core-level shift and broadening from a linear potential: a numerical check

```python
# Result under test: an oxide core-level line emitted from a film with a linear
# potential has mean shift V*m(x) and added variance V^2*v(x), in eV and eV^2, with
#   m = 1/(1-exp(-x)) - 1/x,   v = 1/x^2 - 1/(4 sinh(x/2)^2),   x = d/L.
# d: film thickness; L: attenuation length times cosine of the emission angle;
# V: surface potential relative to the interface; z: depth below the surface.
# Third cumulant of z/d: k = 2/x^3 - cosh(x/2)/(4 sinh(x/2)^3).
# For a Gaussian intrinsic line the full line shape and its peak are also tested.
# Lengths in nm, potentials in V, energies in eV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ndtr


def mean_factor(x):
    return 1 / (1 - np.exp(-x)) - 1 / x


def variance_factor(x):
    return 1 / x**2 - 1 / (4 * np.sinh(x / 2)**2)


def third_factor(x):
    return 2 / x**3 - np.cosh(x / 2) / (4 * np.sinh(x / 2)**3)


def depth_average(func, d, L, breaks=None):
    """Average over emission depth, directly from the attenuation weight."""
    top = quad(lambda z: func(z) * np.exp(-z / L), 0, d,
               points=breaks, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    bottom = quad(lambda z: np.exp(-z / L), 0, d, epsabs=1e-13)[0]
    return top / bottom


# --- moments from the definition against the closed forms ---
for d, L, V in [(4.0, 2.8, 1.0), (4.0, 1.4, -0.7), (1.0, 3.0, 2.0), (9.0, 1.5, 0.4)]:
    x = d / L
    mean = depth_average(lambda z: V * (1 - z / d), d, L)
    var = depth_average(lambda z: (V * (1 - z / d) - mean)**2, d, L)
    third = depth_average(lambda z: (V * (1 - z / d) - mean)**3, d, L)
    assert abs(mean - V * mean_factor(x)) < 1e-9
    assert abs(var - V**2 * variance_factor(x)) < 1e-9
    assert abs(third + V**3 * third_factor(x)) < 1e-9

# --- thin and thick limits, again from the definition ---
thin = 0.2
mean = depth_average(lambda z: 1 - z, 1.0, 1 / thin)
var = depth_average(lambda z: (1 - z - mean)**2, 1.0, 1 / thin)
assert abs(mean - (0.5 + thin / 12)) < 2e-5      # next term is of order x^3/720
assert abs(var - (1 / 12 - thin**2 / 240)) < 1e-6  # next term is of order x^4/6048
thick = 30.0
mean = depth_average(lambda z: 1 - z, 1.0, 1 / thick)
var = depth_average(lambda z: (1 - z - mean)**2, 1.0, 1 / thick)
assert abs(mean - (1 - 1 / thick)) < 1e-9
assert abs(np.sqrt(var) * thick - 1) < 1e-7

# --- slope of the mean factor equals the variance factor ---
for x in (0.7, 1.5, 4.0):
    slope = (mean_factor(x + 1e-4) - mean_factor(x - 1e-4)) / 2e-4
    assert abs(slope - variance_factor(x)) < 1e-7

# --- full line: intrinsic profile averaged over emission depth ---
nodes, weights = np.polynomial.legendre.leggauss(80)
nodes, weights = (nodes + 1) / 2, weights / 2


def gaussian(y, sd):
    return np.exp(-y**2 / (2 * sd**2))


def lorentzian(y, half_width):
    return 1 / (1 + (y / half_width)**2)


def line(E, V, x, profile, width):
    p = weights * np.exp(-x * nodes)
    p = p / p.sum()
    E = np.atleast_1d(E)
    return profile(E[:, None] - V * (1 - nodes)[None, :], width) @ p


def peak_and_fwhm(V, x, profile, width):
    h = 1e-3 * width
    slope = lambda E: (line(E + h, V, x, profile, width)
                       - line(E - h, V, x, profile, width))[0]
    peak = brentq(slope, -0.5 * abs(V), 1.5 * abs(V), xtol=1e-13)
    half = line(peak, V, x, profile, width)[0] / 2
    f = lambda E: line(E, V, x, profile, width)[0] - half
    reach = 5 * width + 2 * abs(V)
    right = brentq(f, peak, peak + reach, xtol=1e-13)
    left = brentq(f, peak - reach, peak, xtol=1e-13)
    return peak, right - left


def closed_line(E, V, x, sd):
    """Exact line for a Gaussian intrinsic profile of unit height."""
    q = x / V
    window = ndtr((V - E) / sd - q * sd) - ndtr(-E / sd - q * sd)
    scale = q / np.expm1(x) * sd * np.sqrt(2 * np.pi)
    return scale * np.exp(q * E + (q * sd)**2 / 2) * window


def closed_peak(V, x, sd):
    """Energy at which the exact Gaussian-broadened line is stationary."""
    balance = lambda E: (np.expm1(x) * closed_line(E, V, x, sd)
                         - np.exp(x) * gaussian(E - V, sd) + gaussian(E, sd))
    return brentq(balance, min(0, V), max(0, V), xtol=1e-13)


to_fwhm = 2 * np.sqrt(2 * np.log(2))
E = np.linspace(-7, 8, 6001)
I = line(E, 1.0, 2.0, gaussian, 0.5)
center = (E * I).sum() / I.sum()
spread = ((E - center)**2 * I).sum() / I.sum()
assert abs(center - mean_factor(2.0)) < 1e-8
assert abs(spread - (0.25 + variance_factor(2.0))) < 1e-8

E = np.linspace(-2, 2, 81)
for V, x, sd in [(1.0, 1.4, 0.5), (-0.8, 2.5, 0.4), (1.5, 0.6, 0.6)]:
    gap = closed_line(E, V, x, sd) - line(E, V, x, gaussian, sd)
    assert np.max(np.abs(gap)) < 1e-9

V, x, sd = 0.3, 2.0, 0.5
peak, fwhm = peak_and_fwhm(V, x, gaussian, sd)
s2 = sd**2 + V**2 * variance_factor(x)
offset = V**3 * third_factor(x) / (2 * s2)
assert abs((peak - V * mean_factor(x)) / offset - 1) < 0.05  # leading order in V/sd
assert abs((fwhm - to_fwhm * sd) / (to_fwhm * (np.sqrt(s2) - sd)) - 1) < 0.05

V, hw = 0.05, 0.5
peak, fwhm = peak_and_fwhm(V, x, lorentzian, hw)
offset = 2 * V**3 * third_factor(x) / hw**2
assert abs((peak - V * mean_factor(x)) / offset - 1) < 0.04  # leading order in V/hw
assert abs((fwhm - 2 * hw) / (3 * V**2 * variance_factor(x) / hw) - 1) < 0.04

# --- worked example: O 1s from SiO2 on Si, round typical parameters ---
d, lam, V = 4.0, 2.8, 1.0
intrinsic_fwhm = 1.2
sd = intrinsic_fwhm / to_fwhm
eps_ox, eps_si, eps_ox_fast = 3.9, 11.7, 2.1
lam_si, T = 3.0, 300.0
field = V / d                                   # V/nm; 1 V/nm = 10 MV/cm
charge = eps_ox * const.epsilon_0 * field * 1e9 * 100  # uC/cm2
print(f"oxide thickness {d:.1f} nm, surface potential {V:.1f} V")
print(f"attenuation length: oxide {lam:.1f} nm, Si {lam_si:.1f} nm")
print(f"intrinsic Gaussian FWHM {intrinsic_fwhm:.2f} eV, s.d. {sd:.4f} eV")
print(f"permittivity: oxide {eps_ox}, Si {eps_si}, oxide fast {eps_ox_fast}")
print(f"oxide field {10*field:.2f} MV/cm, surface charge {charge:.3f} uC/cm2")

# accumulation layer in Si, no interface charge, nondegenerate electrons
kT = const.k * T / const.e
field_si = field * eps_ox / eps_si
a = 2 * kT / field_si
drop = lambda z: 2 * kT * np.log(1 + z / a)
sol = solve_ivp(lambda z, y: [y[1], -field_si**2 / (2 * kT) * np.exp(-y[0] / kT)],
                (0, 5), [0, field_si], rtol=1e-10, atol=1e-12)
assert abs(sol.y[0, -1] - drop(5.0)) < 1e-6
n_s = eps_si * const.epsilon_0 * (field_si * 1e9)**2 / (2 * const.k * T) * 1e-6
dos_mass = 1.08
N_c = 2 * (2 * np.pi * dos_mass * const.m_e * const.k * T / const.h**2)**1.5 * 1e-6

# image charges: check matching at a plane between two dielectrics
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm


def reflection(e1, e2):
    return (e1 - e2) / (e1 + e2)


for e1, e2 in [(eps_ox_fast, eps_si), (eps_ox_fast, 1.0)]:
    rho, r, h = 0.7, 1.0, 1e-4
    near = lambda z: (1 / np.hypot(rho, z - r)
                      + reflection(e1, e2) / np.hypot(rho, z + r)) / e1
    far = lambda z: 2 / (e1 + e2) / np.hypot(rho, z - r)
    assert abs(near(0) - far(0)) < 1e-12
    assert abs(e1 * (near(h) - near(-h)) - e2 * (far(h) - far(-h))) / (2*h) < 1e-7

cutoff = 0.3


def image_energy(z):
    """Single images in Si and in the vacuum surface; atomic cutoff distance."""
    r_si, r_vac = max(d - z, cutoff), max(z, cutoff)
    pref = coulomb / (4 * eps_ox_fast)
    return pref * (reflection(eps_ox_fast, eps_si) / r_si
                   + reflection(eps_ox_fast, 1.0) / r_vac)


# uniform oxide charge: finite-difference Poisson solution against the parabola
sheet = 1e12                                    # cm^-2, spread through the film
curvature = const.e * sheet * 1e4 / (d * 1e-9 * eps_ox * const.epsilon_0) * 1e-18
n = 199
step = d / (n + 1)
matrix = (2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)) / step**2
phi = np.linalg.solve(matrix, np.full(n, curvature))
bow_max = curvature * d**2 / 8
assert abs(phi.max() - bow_max) < 1e-9
bow = lambda z: curvature * z * (d - z) / 2

means = []
breaks = [cutoff, d - cutoff]
for angle in (0, 60):
    c = np.cos(np.radians(angle))
    L = lam * c
    x = d / L
    mean = V * mean_factor(x)
    broad = abs(V) * np.sqrt(variance_factor(x))
    total = np.hypot(sd, broad)
    small_drop_peak = mean + V**3 * third_factor(x) / (2 * total**2)
    exact_peak = closed_peak(V, x, sd)
    peak, fwhm = peak_and_fwhm(V, x, gaussian, sd)
    assert abs(peak - exact_peak) < 1e-6        # finite-difference slope in peak
    assert abs(fwhm / (to_fwhm * total) - 1) < 0.03
    means.append(mean)
    print(f"--- emission angle {angle} deg: L {L:.2f} nm, x {x:.4f}")
    print(f"m {mean_factor(x):.4f}, v {variance_factor(x):.5f}, "
          f"k {third_factor(x):.5f}")
    print(f"mean shift {mean:.4f} eV, added s.d. {broad:.4f} eV")
    print(f"total s.d. {total:.4f} eV, estimated FWHM {to_fwhm*total:.4f} eV")
    print(f"exact peak {exact_peak:.4f} eV, "
          f"small-drop estimate {small_drop_peak:.4f} eV")
    print(f"depth-averaged line: peak {peak:.4f} eV, FWHM {fwhm:.4f} eV")
    L_si = lam_si * c
    si_mean = quad(lambda z: drop(z) * np.exp(-z / L_si) / L_si, 0, 40 * L_si,
                   limit=200)[0]
    bound = field_si * L_si
    assert 0 < si_mean < bound
    image_mean = depth_average(image_energy, d, L, breaks)
    both = lambda z: V * (1 - z / d) + image_energy(z)
    both_mean = depth_average(both, d, L, breaks)
    both_sd = np.sqrt(depth_average(lambda z: (both(z) - both_mean)**2, d, L, breaks))
    print(f"Si drop seen by Si line {si_mean:.3f} eV, upper bound {bound:.3f} eV")
    print(f"image mean shift {image_mean:+.4f} eV, "
          f"s.d. field+image {both_sd:.4f} eV")
    print(f"oxide-charge mean shift {depth_average(bow, d, L):.4f} eV")
    longer = V * mean_factor(d / (1.1 * L)) - mean
    linear = -0.1 * V * x * variance_factor(x)
    assert abs(longer / linear - 1) < 0.15      # first order in a 10% change
    print(f"L longer by 10%: mean changes {longer:+.4f} eV, "
          f"linear {linear:+.4f} eV")

print(f"--- mean shift, 60 deg minus 0 deg: {means[1]-means[0]:.4f} eV")

# tunnelling of Si electrons to the positive surface: WKB exponent
barrier, mass, attempt_rate = 3.1, 0.4, 1e13
wave = np.sqrt(2 * mass * const.m_e * const.e) / const.hbar * 1e-9
action = 2 * quad(lambda s: wave * np.sqrt(barrier - field * s), 0, d)[0]
closed = 4 * wave / (3 * field) * (barrier**1.5 - (barrier - V)**1.5)
assert abs(action - closed) < 1e-8
lifetime = np.exp(action) / attempt_rate
breakdown = 10.0
kinetic, exponent = 950.0, 0.75
print(f"rough breakdown field {breakdown:.0f} MV/cm, "
      f"field fraction {10*field/breakdown:.2f}")
print(f"barrier {barrier} eV, tunnel mass {mass} m_e, "
      f"attempt rate {attempt_rate:.0e} 1/s")
print(f"WKB exponent {action:.2f}, surface-charge lifetime {lifetime:.1e} s")
print(f"Si interface field {10*field_si:.3f} MV/cm, temperature {T:.0f} K")
print(f"accumulation length a {a:.3f} nm, DOS mass {dos_mass} m_e")
print(f"Si electron density {n_s:.2e} cm^-3, N_c {N_c:.2e} cm^-3")
print(f"image cutoff {cutoff} nm")
print(f"oxide charge {sheet:.0e} cm^-2, largest potential bow {bow_max:.4f} V")
print(f"kinetic energy {kinetic:.0f} eV, attenuation exponent {exponent}")
print(f"relative change of L across the line {exponent*V/kinetic:.1e}")
print("done: every assertion held")
```

Printed output:

```
oxide thickness 4.0 nm, surface potential 1.0 V
attenuation length: oxide 2.8 nm, Si 3.0 nm
intrinsic Gaussian FWHM 1.20 eV, s.d. 0.5096 eV
permittivity: oxide 3.9, Si 11.7, oxide fast 2.1
oxide field 2.50 MV/cm, surface charge 0.863 uC/cm2
--- emission angle 0 deg: L 2.80 nm, x 1.4286
m 0.6152, v 0.07547, k 0.01017
mean shift 0.6152 eV, added s.d. 0.2747 eV
total s.d. 0.5789 eV, estimated FWHM 1.3633 eV
exact peak 0.6363 eV, small-drop estimate 0.6304 eV
depth-averaged line: peak 0.6363 eV, FWHM 1.3764 eV
Si drop seen by Si line 0.076 eV, upper bound 0.250 eV
image mean shift -0.0022 eV, s.d. field+image 0.3939 eV
oxide-charge mean shift 0.0150 eV
L longer by 10%: mean changes -0.0099 eV, linear -0.0108 eV
--- emission angle 60 deg: L 1.40 nm, x 2.8571
m 0.7109, v 0.05786, k 0.01323
mean shift 0.7109 eV, added s.d. 0.2405 eV
total s.d. 0.5635 eV, estimated FWHM 1.3270 eV
exact peak 0.7353 eV, small-drop estimate 0.7318 eV
depth-averaged line: peak 0.7353 eV, FWHM 1.3243 eV
Si drop seen by Si line 0.053 eV, upper bound 0.125 eV
image mean shift +0.0381 eV, s.d. field+image 0.3431 eV
oxide-charge mean shift 0.0137 eV
L longer by 10%: mean changes -0.0155 eV, linear -0.0165 eV
--- mean shift, 60 deg minus 0 deg: 0.0957 eV
rough breakdown field 10 MV/cm, field fraction 0.25
barrier 3.1 eV, tunnel mass 0.4 m_e, attempt rate 1e+13 1/s
WKB exponent 41.73, surface-charge lifetime 1.3e+05 s
Si interface field 0.833 MV/cm, temperature 300 K
accumulation length a 0.620 nm, DOS mass 1.08 m_e
Si electron density 8.68e+19 cm^-3, N_c 2.82e+19 cm^-3
image cutoff 0.3 nm
oxide charge 1e+12 cm^-2, largest potential bow 0.0232 V
kinetic energy 950 eV, attenuation exponent 0.75
relative change of L across the line 7.9e-04
done: every assertion held
```
